\section*{Simmons--Taylor statistics for a continuous distribution of gap states}

\subsection*{Statement}

Interface states between silicon and SiO$_2$ are spread over the silicon gap, $E_v<E<E_c$, with density $N(E)$ per unit area and energy. Steady illumination maintains the electron concentration $n$ and the hole concentration $p$ in the silicon at the interface. Their quasi-Fermi levels are $F_n$ and $F_p$, with $F_n>F_p$. The capture coefficients $c_n$ and $c_p$, in units of volume per time, do not depend on $E$. Let $f(E)$ be the electron occupancy of a state and $U$ the net recombination rate per unit area, positive when carriers are lost. Define
\begin{equation}
S=c_n n+c_p p,\qquad A=\frac{c_n n}{S},\qquad K=\frac{c_n c_p\,np}{S}.
\label{eq:def}
\end{equation}
The quasi-Fermi levels of the trapped carriers are
\begin{equation}
E_{tn}=F_n+kT\ln\frac{S}{c_n n},\qquad
E_{tp}=F_p-kT\ln\frac{S}{c_p p}.
\label{eq:levels}
\end{equation}
Their midpoint, their reduced distance and a small parameter are
\begin{equation}
E_m=\frac{E_{tn}+E_{tp}}{2},\qquad
\Delta=\frac{E_{tn}-E_{tp}}{kT},\qquad q=e^{-\Delta/2}.
\label{eq:delta}
\end{equation}

\textbf{Occupancy.} For $F_n-F_p\gg kT$ the occupancy is a plateau with two Fermi-like edges:
\begin{equation}
f\simeq\frac{A}{1+e^{(E-E_{tn})/kT}}\quad(E\ge E_m),\qquad
1-f\simeq\frac{1-A}{1+e^{(E_{tp}-E)/kT}}\quad(E\le E_m).
\label{eq:f}
\end{equation}
Several $kT$ inside the interval from $E_{tp}$ to $E_{tn}$ this gives $f\simeq A=c_n n/(c_n n+c_p p)$.

\textbf{Rate.} If, in addition, $E_{tp}$ and $E_{tn}$ lie in the gap and the integral of $N$ between them is much larger than $N_{\max}kT$, with $N_{\max}$ the maximum of $N$ in the gap, then
\begin{equation}
U\simeq\frac{c_n c_p\,np}{c_n n+c_p p}\int_{E_{tp}}^{E_{tn}}N(E)\,dE .
\label{eq:U}
\end{equation}
The sign $\simeq$ stands for equality up to the corrections derived below.

\textbf{Premises.} Each state holds zero or one electron and acts independently of the others. A constant degeneracy factor is absorbed in $E$. The states exchange carriers with the two silicon bands alone. Light creates free carriers but drives no transition of the states themselves. The carriers in each band are thermalised at temperature $T$ and nondegenerate.

\textbf{Separation of the levels.} From \eqref{eq:levels},
\begin{equation}
\Delta=\frac{F_n-F_p}{kT}+\ln\frac{S^2}{c_n n\,c_p p}\ \ge\ \frac{F_n-F_p}{kT}+\ln 4,
\label{eq:sep}
\end{equation}
because $(c_n n+c_p p)^2\ge 4\,c_n n\,c_p p$. Hence $F_n-F_p\gg kT$ implies $\Delta\gg1$ and $q\ll1$.

\subsection*{First derivation: population balance and edge expansion}

\textbf{Emission rates.} Let $e_n$ be the rate at which a filled state emits its electron to the conduction band, and $e_p$ the rate at which an empty state emits a hole to the valence band. In the dark at equilibrium there is one Fermi level $E_F$, and
\begin{equation}
\frac{1-f_0}{f_0}=e^{(E-E_F)/kT},\qquad
n_0=N_c e^{(E_F-E_c)/kT},\qquad
p_0=N_v e^{(E_v-E_F)/kT},
\end{equation}
where $N_c$ and $N_v$ are the effective densities of states of the bands. Detailed balance requires $c_n n_0(1-f_0)=e_n f_0$ and $c_p p_0 f_0=e_p(1-f_0)$. Therefore
\begin{equation}
e_n=c_n N_c e^{(E-E_c)/kT},\qquad e_p=c_p N_v e^{(E_v-E)/kT}.
\label{eq:emission}
\end{equation}
These coefficients are taken to be unchanged under illumination. With $n=N_c e^{(F_n-E_c)/kT}$ and $p=N_v e^{(E_v-F_p)/kT}$ they become
\begin{equation}
\begin{aligned}
e_n&=c_n n\,e^{(E-F_n)/kT}=S\,u, & u&=e^{(E-E_{tn})/kT},\\
e_p&=c_p p\,e^{(F_p-E)/kT}=S\,v, & v&=e^{(E_{tp}-E)/kT}.
\end{aligned}
\label{eq:uv}
\end{equation}
The second equality in each line is the definition \eqref{eq:levels}. Thus $E_{tn}$ is the energy at which $e_n=S$, and $E_{tp}$ is the energy at which $e_p=S$.

\textbf{Steady state.} The net electron capture per state equals the net hole capture:
\begin{equation}
r=c_n n(1-f)-e_n f=c_p p f-e_p(1-f).
\end{equation}
Solving for $f$ and inserting the solution in $r$ gives
\begin{equation}
f=\frac{c_n n+e_p}{S+e_n+e_p}=\frac{A+v}{1+u+v},\qquad
r=\frac{c_n n\,c_p p-e_n e_p}{S+e_n+e_p}.
\label{eq:srh}
\end{equation}
By \eqref{eq:uv}, $e_n e_p=c_n n\,c_p p\,e^{-(F_n-F_p)/kT}$, so that
\begin{equation}
r=K\left(1-e^{-(F_n-F_p)/kT}\right)w,\qquad w=\frac{1}{1+u+v}.
\label{eq:r}
\end{equation}

\textbf{Edges of the occupancy.} Above $E_m$ one has $v\le q$. Dropping $v$ from $f$ leaves $A/(1+u)$, and the error is
\begin{equation}
0\le f-\frac{A}{1+u}=\frac{v\,(1+u-A)}{(1+u)(1+u+v)}\le v\le q .
\end{equation}
Below $E_m$ one has $u\le q$. Dropping $u$ leaves $(A+v)/(1+v)$, and
\begin{equation}
0\le\frac{A+v}{1+v}-f=\frac{u\,(A+v)}{(1+v)(1+u+v)}\le u\le q .
\end{equation}
Since $1-(A+v)/(1+v)=(1-A)/(1+v)$, these two approximations are the two parts of \eqref{eq:f}. Their error nowhere exceeds $q$.

\textbf{Rate.} The total rate is $U=\int N r\,dE$ over the gap. The weight $w$ is compared with the box that equals 1 between $E_{tp}$ and $E_{tn}$ and 0 elsewhere. Above $E_m$,
\begin{equation}
0\le\frac{1}{1+u}-w=\frac{v}{(1+u)(1+u+v)}\le v,\qquad
\int_{E_m}^{\infty}v\,dE=kT\,q .
\end{equation}
The area between $1/(1+u)$ and the step at $E_{tn}$ is at most $2kT\int_0^\infty ds/(1+e^s)=2kT\ln2$. The half below $E_m$ is its mirror image, with $u$ and $v$ exchanged. If $N\le N_{\max}$ in the gap, it follows that
\begin{equation}
\left|\int_{E_v}^{E_c}N w\,dE-\int_{E_{tp}}^{E_{tn}}N\,dE\right|\le N_{\max}\,kT\,(4\ln2+2q).
\label{eq:bound}
\end{equation}
When the integral of $N$ over the window is much larger than $N_{\max}kT$, the box gives the leading term. The bracket in \eqref{eq:r} tends to 1 for $F_n-F_p\gg kT$, and \eqref{eq:U} follows.

\textbf{Constant density.} For constant $N$ on a range extended to all energies, the errors on the two sides of each edge cancel to leading order. Indeed
\begin{equation}
\int_{E_m}^{\infty}\frac{dE}{1+u}=kT\ln\left(1+e^{\Delta/2}\right)=kT\left[\frac{\Delta}{2}+\ln(1+q)\right].
\end{equation}
Doubling this for the two halves and using the bound on $1/(1+u)-w$ gives
\begin{equation}
2\ln(1+q)-2q\ \le\ \frac{1}{kT}\int_{-\infty}^{\infty}w\,dE-\Delta\ \le\ 2\ln(1+q).
\end{equation}
Both limits vanish as $q\to0$, so the weight has the area $E_{tn}-E_{tp}$ in this limit.

\subsection*{Second derivation: renewal cycles of one state and Fermi-function decomposition}

\textbf{Rates from two reservoirs.} Each band is treated as a reservoir with its own Fermi level. A state coupled to the conduction band alone would be filled at rate $c_n n$ and emptied at rate $e_n$, and it would have the Fermi occupancy at $F_n$. A state coupled to the valence band alone would be filled at rate $e_p$ and emptied at rate $c_p p$, with the Fermi occupancy at $F_p$. Hence
\begin{equation}
\frac{e_n}{c_n n}=e^{(E-F_n)/kT},\qquad \frac{e_p}{c_p p}=e^{(F_p-E)/kT}.
\label{eq:ldb}
\end{equation}

\textbf{Cycle statistics.} With both bands present, an empty state is filled at rate $a=c_n n+e_p$ and a filled state is emptied at rate $b=c_p p+e_n$. The transitions are memoryless, so the mean dwell times are $1/a$ and $1/b$. One cycle lasts $1/a+1/b$ on average, and the fraction of time spent filled is
\begin{equation}
f=\frac{1/b}{1/a+1/b}=\frac{a}{a+b}.
\end{equation}
A filling event takes its electron from the conduction band with probability $c_n n/a$. An emptying event sends it to the valence band with probability $c_p p/b$. The two choices are independent. A cycle with both outcomes removes one electron--hole pair, and a cycle with both opposite outcomes creates one. The other cycles return the electron to its band of origin. By the renewal--reward theorem, the net rate per state is
\begin{equation}
r=\frac{1}{1/a+1/b}\left[\frac{c_n n}{a}\frac{c_p p}{b}-\frac{e_p}{a}\frac{e_n}{b}\right]
=\frac{c_n n\,c_p p-e_n e_p}{a+b}.
\label{eq:cycle}
\end{equation}

\textbf{Factorisation.} Set $x=(E-E_m)/kT$. Equations \eqref{eq:ldb} and \eqref{eq:levels} give $e_n=Sq\,e^{x}$ and $e_p=Sq\,e^{-x}$. Therefore $a+b=S(1+2q\cosh x)$. By \eqref{eq:sep}, $1/(2q)=e^{\Delta/2}/2>1$ for $F_n>F_p$, so a real $\theta>0$ exists with
\begin{equation}
\cosh\theta=\frac{e^{\Delta/2}}{2}.
\label{eq:theta}
\end{equation}
Let $g(s)=1/(1+e^s)$. Bringing two such functions to a common denominator gives
\begin{equation}
g(x-\theta)-g(x+\theta)=\frac{\sinh\theta}{\cosh\theta+\cosh x},
\end{equation}
and consequently
\begin{equation}
\frac{S}{a+b}=\frac{\cosh\theta}{\cosh\theta+\cosh x}=\coth\theta\,\bigl[g(x-\theta)-g(x+\theta)\bigr].
\label{eq:window}
\end{equation}
The recombination weight is thus $\coth\theta$ times a difference of two Fermi functions. Partial fractions of $a/(a+b)$ in the variable $e^x$ give in the same way
\begin{equation}
f=\lambda\,g(x-\theta)+(1-\lambda)\,g(x+\theta),\qquad
\lambda=\frac{2A\cosh\theta-e^{-\theta}}{2\sinh\theta}.
\label{eq:twofermi}
\end{equation}

\textbf{Position of the edges.} The two Fermi functions are centred at $E_\pm=E_m\pm kT\theta$. Writing \eqref{eq:theta} as $e^{\theta}(1+e^{-2\theta})=e^{\Delta/2}$ yields
\begin{equation}
E_+=E_{tn}-kT\ln(1+e^{-2\theta}),\qquad E_-=E_{tp}+kT\ln(1+e^{-2\theta}).
\end{equation}
For $\Delta\gg1$ also $\theta\gg1$. Then $E_+\to E_{tn}$, $E_-\to E_{tp}$, $\coth\theta\to1$ and $\lambda\to A$. Equation \eqref{eq:twofermi} becomes a step of height $A$ at $E_{tn}$ on top of a step of height $1-A$ at $E_{tp}$, which is \eqref{eq:f}.

\textbf{Rate.} Let $N$ be continued to all energies as a polynomial of degree at most two. For one edge at $E_0$, the difference between a Fermi function and a step is odd about $E_0$, which leaves
\begin{equation}
kT\int_0^\infty\frac{N(E_0+kTs)-N(E_0-kTs)}{1+e^s}\,ds
=2(kT)^2N'(E_0)\int_0^\infty\frac{s\,ds}{1+e^s}=\frac{\pi^2}{6}(kT)^2N'(E_0).
\end{equation}
The constant and quadratic terms of $N$ about $E_0$ cancel in the numerator. Equations \eqref{eq:cycle} and \eqref{eq:window} then give
\begin{equation}
U=K\left(1-e^{-(F_n-F_p)/kT}\right)\coth\theta
\left\{\int_{E_-}^{E_+}N\,dE+\frac{\pi^2}{6}(kT)^2\bigl[N'(E_+)-N'(E_-)\bigr]\right\}.
\label{eq:Uquad}
\end{equation}
For $F_n-F_p\gg kT$ and a derivative term small against the integral, this is \eqref{eq:U}. For constant $N$ the braces reduce to $2\theta kT N$.

The continuation beyond the band edges adds little when $E_{tn}$ and $E_{tp}$ lie many $kT$ inside the gap. For constant $N$ the weight is below $e^{-(E-E_{tn})/kT}$ above $E_c$ and below $e^{-(E_{tp}-E)/kT}$ under $E_v$. The added areas are therefore at most $N\,kT\,e^{-(E_c-E_{tn})/kT}$ and $N\,kT\,e^{-(E_{tp}-E_v)/kT}$.

\subsection*{Worked case: illuminated interface}

The silicon gap is 1.12 eV at 300 K (compiled value, Wing 2021), and energies are counted from $E_v=0$. The model assumes $N_c=$ 3 × 10¹⁹ cm$^{-3}$, $N_v=$ 2 × 10¹⁹ cm$^{-3}$, $c_n=$ 2 × 10⁻⁸ cm$^3$/s and $c_p=$ 10⁻⁹ cm$^3$/s. Illumination sets $n=$ 10¹⁴ cm$^{-3}$ and $p=$ 4 × 10¹⁴ cm$^{-3}$ at the interface. The density of states is an assumed parabola about midgap,
\begin{equation}
N(E)=D_0+D_2\left(E-\frac{E_c}{2}\right)^2,
\end{equation}
with $D_0=$ 10¹⁰ cm$^{-2}$ eV$^{-1}$ and $D_2=$ 2 × 10¹¹ cm$^{-2}$ eV$^{-3}$.

The free-carrier levels are $F_n=$ 0.794 eV and $F_p=$ 0.280 eV. Equation \eqref{eq:levels} gives $E_{tn}=$ 0.799 eV and $E_{tp}=$ 0.233 eV. The trapped-carrier window is wider than $F_n-F_p$ by 51.0 meV, and $\Delta=$ 21.9.

The plateau occupancy is $A=$ 0.833. From \eqref{eq:srh}, the occupancy is 0.417 at $E_{tn}$, 0.833 at $E_m$ and 0.917 at $E_{tp}$. The outer values are $A/2$ and $(1+A)/2$, as \eqref{eq:f} requires.

The prefactor is $K=$ 3.33 × 10⁵ s$^{-1}$. For the parabola, \eqref{eq:U} reads
\begin{equation}
U\simeq K\left\{D_0(E_{tn}-E_{tp})+\frac{D_2}{3}\left[\left(E_{tn}-\frac{E_c}{2}\right)^3-\left(E_{tp}-\frac{E_c}{2}\right)^3\right]\right\},
\end{equation}
which gives 2.96 × 10¹⁵ cm$^{-2}$ s$^{-1}$. Numerical integration of $N r$ over the gap, with $r$ from \eqref{eq:srh}, gives 3.04 × 10¹⁵ cm$^{-2}$ s$^{-1}$. The box result is lower by 2.7 percent. Equation \eqref{eq:Uquad}, which contains the derivative term, gives 3.04 × 10¹⁵ cm$^{-2}$ s$^{-1}$.

\subsection*{What each route assumes}

\textbf{Common to both.} Both routes use independent one-electron states, steady conditions, thermalised bands and capture rates $c_n n$ and $c_p p$. Both exclude optical transitions of the states and exchange with anything but the two bands.

\textbf{First route.} It describes the mean occupancy of many states at each energy by a balance equation. Its emission coefficients come from dark equilibrium, so it assumes that light leaves them unchanged. It also uses the Boltzmann relations between $n$, $p$ and their quasi-Fermi levels. The error bound \eqref{eq:bound} then justifies the box formula for $F_n-F_p\gg kT$ and a bounded $N$ whose integral over the window is much larger than $N_{\max}kT$.

\textbf{Second route.} It follows one state in time and assumes memoryless transitions. Its emission rates come from the equilibrium of the state with each band separately, so the Boltzmann relations are not used. The decompositions \eqref{eq:window} and \eqref{eq:twofermi} hold for any $F_n>F_p$, without a large separation. The closed rate \eqref{eq:Uquad} is derived for a density of degree at most two, continued beyond the gap.

\textbf{Role of the capture coefficients.} The quantities $A$, $u$ and $v$ depend on $c_n$ and $c_p$ through their ratio. If both coefficients vary with energy at constant ratio, \eqref{eq:levels} and \eqref{eq:f} therefore remain valid. The factor $K$ then varies with energy and stays under the integral:
\begin{equation}
U\simeq\int_{E_{tp}}^{E_{tn}}K(E)\,N(E)\,dE,
\end{equation}
provided that the product $KN$ meets the conditions placed on $N$.